\section*{The Büttiker-Landauer time of a thin silicon dioxide barrier}

\section*{Problem}

An electron in silicon meets a 2 nm film of SiO$_2$, with silicon again on the far side. Its energy $E$ is measured from the silicon conduction-band edge. The oxide is a rectangular barrier of height $V=3.15$ eV and width $d=2$ nm, in which the electron has the constant mass $m=0.42\,m_e$. The silicon mass along the tunnelling direction is $M=0.92\,m_e$. No field acts, and the motion is one-dimensional.

(a) How fast must the barrier height change before the tunnelling amplitude no longer follows it as in a static barrier? Find this time scale for $E\to0^+$.

(b) Show that the same scale governs the energy exchange with an oscillating barrier.

(c) Is it the time the electron spends in the oxide, or the delay of a wave packet?

(d) How far do an oxide field, image forces and a more realistic oxide dispersion move it?

\section*{Solution}

\subsection*{The static amplitude}

Define
\begin{equation}
k=\frac{\sqrt{2ME}}{\hbar},\quad \kappa=\frac{\sqrt{2m(V-E)}}{\hbar},\quad
s=\frac{k/M}{\kappa/m}=\sqrt{\frac{mE}{M(V-E)}} .
\end{equation}
At each face $\psi$ and $\psi'/\text{mass}$ are continuous, so that the current is conserved. For unit incident amplitude, write
\begin{equation}
\psi=\begin{cases}
e^{ikx}+r e^{-ikx}, & x<0,\\
B e^{-\kappa x}+D_0e^{\kappa(x-d)}, & 0<x<d,\\
A\,e^{ik(x-d)}, & x>d.
\end{cases}
\end{equation}
The wave $D_0$ is created at the exit, where it is comparable to $Be^{-\kappa d}$. At the entrance it has shrunk by another factor $e^{-\kappa d}$, so it is smaller than $B$ by a factor of order $e^{-2\kappa d}$. For an opaque barrier, $\kappa d\gg1$, it can be dropped there. The entrance conditions, the second divided by $\kappa/m$, are then
\begin{equation}
1+r=B,\qquad is(1-r)=-B .
\end{equation}
Inserting $r=B-1$ gives $2is=(is-1)B$, hence
\begin{equation}
B=\frac{2s}{s+i},\qquad |B|^2=\frac{4s^2}{1+s^2}.
\label{B}
\end{equation}
At the exit both waves count:
\begin{equation}
Be^{-\kappa d}+D_0=A,\qquad -Be^{-\kappa d}+D_0=isA .
\end{equation}
Subtraction removes $D_0$ and gives $A=2Be^{-\kappa d}/(1-is)$. Since $s+i=i(1-is)$,
\begin{equation}
A=\frac{-4is\,e^{-\kappa d}}{(1-is)^2},\quad
|A|=\frac{4s\,e^{-\kappa d}}{1+s^2},\quad
\arg A=2\arctan s-\frac{\pi}{2}.
\label{A}
\end{equation}
The amplitude vanishes as $\sqrt E$ at the band edge. ``Zero incident energy'' therefore has to mean the limit $E\to0^+$ of ratios and logarithmic derivatives, which stay finite.

\subsection*{(a) Response to a change of height}

If $V$ changes slowly by $\delta V$, the modulus of the amplitude changes by the relative amount $-\tau_z\,\delta V/\hbar$, where
\begin{equation}
\tau_z=-\hbar\frac{\partial\ln|A|}{\partial V}.
\end{equation}
From the definitions,
\begin{equation}
\frac{\partial\kappa}{\partial V}=\frac{m}{\hbar^2\kappa},\qquad
\frac{\partial s}{\partial V}=-\frac{s}{2(V-E)} .
\end{equation}
Differentiating $\ln|A|=\ln4+\ln s-\ln(1+s^2)-\kappa d$ gives
\begin{align}
\tau_z&=\frac{md}{\hbar\kappa}+\frac{\hbar s}{2(V-E)}\left(\frac1s-\frac{2s}{1+s^2}\right)\nonumber\\
&=\frac{md}{\hbar\kappa}+\frac{\hbar}{2(V-E)}\,\frac{1-s^2}{1+s^2}.
\label{tauz}
\end{align}
The second term comes from the faces and does not grow with thickness. The first is the Büttiker-Landauer scale,
\begin{equation}
\tau(E)=\frac{md}{\hbar\kappa}=d\sqrt{\frac{m}{2(V-E)}} .
\end{equation}
From here on, $\tau$ without an argument means $\tau(0)$. Because $\hbar^2\kappa^2=2mV$ at $E=0$,
\begin{equation}
\tau=\kappa d\,\frac{\hbar}{2V}.
\label{count}
\end{equation}
Each decay length of oxide contributes $\hbar/(2V)$. The inputs give $\kappa=5.893$ nm$^{-1}$, so $\kappa d=11.79$, and $\hbar/(2V)=0.104$ fs. Thus
\begin{equation}
\tau=11.79\times0.104\ \text{fs}\approx1.23\ \text{fs}.
\end{equation}
The answer to (a) is about 1.2 fs. The static derivative alone gives only the strength of the response; part (b) shows that, for an opaque barrier, the response departs from the static one by order unity once $\omega\tau$ is no longer small, with this same $\tau$. At $E\to0$ the faces add a smaller correction of relative size $\sqrt{m\hbar\omega/(MV)}$. It grows as $\sqrt\omega$ and exceeds the bulk correction $\omega\tau/2$ for $\omega\tau<4m\hbar/(MV\tau)\approx0.3$, so $\tau$ fixes the crossover but not the first small departures. The corresponding $d/\tau=\hbar\kappa/m=1.62\times10^6$ m/s is the modulus of an imaginary velocity; no particle is shown to move at that speed.

At $E\to0$ the face term is $\hbar/(2V)$, whatever the silicon mass, because $M$ enters $\ln s$ as an additive constant. The full response time is $1.231+0.104\approx1.34$ fs. A numerical solution of the Schrödinger equation, with both waves kept at both faces, also gives 1.336 fs. Doubling the thickness in that solution raises the response time by 1.231 fs, which isolates $\tau$.

A thin barrier behaves differently. Let $s\to0$ at fixed $\kappa d$. The slope at the exit then vanishes to leading order, so $\psi=A\cosh\kappa(d-x)$ in the oxide. At the entrance $\psi(0)$ is negligible beside the 2 in $is[2-\psi(0)]=\psi'(0)/\kappa$, which leaves
\begin{equation}
2is=-A\sinh\kappa d,\qquad |A|=\frac{2s}{\sinh\kappa d}.
\end{equation}
Therefore
\begin{equation}
\tau_z=\frac{\hbar}{2V}+\tau\coth\kappa d .
\end{equation}
For $\kappa d\gg1$ this is the previous result. For $\kappa d\ll1$, with $s\ll\kappa d$, $\tau\coth\kappa d\to\tau/(\kappa d)=\hbar/(2V)$, and $\tau_z\to\hbar/V$ independently of thickness. The law $\tau\propto d$ then no longer describes the response.

\subsection*{(b) An oscillating barrier}

Let the oxide height be $V+V_1\cos\omega t$, with $V_1$ small enough for first order. The wave contains $e^{-iEt/\hbar}(\psi_0+\psi_1e^{-i\omega t})$ and a lower sideband. At $E\to0$ the lower sideband has energy below the silicon band edge and cannot propagate away, so the upper one is the useful signal. Half of the cosine drives it:
\begin{equation}
(H_0-E-\hbar\omega)\psi_1=-\frac{V_1}{2}\psi_0\quad\text{in the oxide}.
\end{equation}
Since $H_0\psi_0=E\psi_0$, a particular solution is $z\psi_0$ with $z=V_1/(2\hbar\omega)$. Adding the free solutions at the raised energy,
\begin{equation}
\psi_1=z\psi_0+Ce^{-\kappa_1x}+De^{\kappa_1(x-d)},
\end{equation}
where $\kappa_1=\sqrt{2m(V-\hbar\omega)}/\hbar$ and $\hbar\omega<V$. Write $\kappa_0$ for the static $\kappa$ at $E=0$, and let $a_0=\kappa_0/m$, $a_1=\kappa_1/m$ and $b=k_1/M$, with $k_1=\sqrt{2M\hbar\omega}/\hbar$.

No sideband comes in from the left; it leaves as $e^{-ik_1x}$. With the growing waves again dropped at the entrance, matching requires
\begin{equation}
-a_0zB-a_1C=-ib(zB+C),
\end{equation}
and collecting the terms in $C$ gives
\begin{equation}
C=-zB\,\frac{a_0-ib}{a_1-ib}.
\end{equation}
At the exit the slope of $\psi_0$ is zero to leading order as $E\to0$. If $A_0$ and $A_1$ are the exit amplitudes of $\psi_0$ and $\psi_1$,
\begin{align}
A_1&=zA_0+Ce^{-\kappa_1d}+D,\\
ibA_1&=-a_1Ce^{-\kappa_1d}+a_1D .
\end{align}
Multiplying the first line by $a_1$ and subtracting the second eliminates $D$:
\begin{equation}
(a_1-ib)A_1=a_1\left(zA_0+2Ce^{-\kappa_1d}\right).
\end{equation}
The static result at $s\to0$ is $A_0=2Be^{-\kappa_0d}$, so $B=\tfrac12A_0e^{\kappa_0d}$. Hence
\begin{equation}
\frac{A_1}{A_0}=\frac{V_1}{2\hbar\omega}\,\frac{a_1}{a_1-ib}
\left[1-\frac{a_0-ib}{a_1-ib}\,e^{(\kappa_0-\kappa_1)d}\right].
\label{side}
\end{equation}
The exponential expresses the physics: an electron that gains $\hbar\omega$ near the entrance tunnels the rest of the way at the higher energy, with slower decay.

Set $u=\hbar\omega/V$. Then $\kappa_1=\kappa_0\sqrt{1-u}$, and with (\ref{count})
\begin{equation}
(\kappa_0-\kappa_1)d=\kappa_0d\left(\frac u2+\frac{u^2}{8}+\dots\right)
=\omega\tau\left(1+\frac u4+\dots\right).
\end{equation}
Also $b/a_0=\sqrt{mu/M}$, so both fractions in (\ref{side}) tend to 1 as $u\to0$. At fixed $\omega\tau$ this leaves
\begin{equation}
\left|\frac{A_1}{A_0}\right|\to\frac{V_1}{2\hbar\omega}\left(e^{\omega\tau}-1\right).
\label{simple}
\end{equation}
For $\omega\tau\ll1$ the ratio hardly depends on frequency; beyond $\omega\tau\approx1$ the exponential gradually takes over, and for $\omega\tau\gg1$ the ratio grows as $e^{\omega\tau}/\omega$, provided that $u\,\omega\tau\ll1$ still holds. That takes a film much thicker than 2 nm; here $\omega\tau=3$ already means $\hbar\omega\approx V/2$, where (\ref{simple}) is too low. The crossover quantum is $\hbar/\tau=0.535$ eV, or 129 THz. These are ratios of amplitudes: the ratio of currents carries a further factor $k_1/k$, which diverges at $E\to0$ because the static current vanishes faster.

For $V_1=0.02$ eV the amplitude ratios are as follows.

\begin{center}
\begin{tabular}{cccc}
\hline
$\hbar\omega$ (eV) & numerical & Eq. (\ref{side}) & Eq. (\ref{simple})\\
\hline
0.050 & 0.0214 & 0.0214 & 0.0196\\
0.200 & 0.0251 & 0.0251 & 0.0227\\
0.535 & 0.0376 & 0.0376 & 0.0321\\
\hline
\end{tabular}
\end{center}

The numerical column solves the driven equation directly. The simple law is low by an amount that can be traced. To first order in $u$, the modulus of the prefactor is $1-mu/(2M)$, the fraction in the bracket is $1+u/2$, and the exponent is $\omega\tau(1+u/4)$. The first-order result therefore exceeds (\ref{simple}) by the relative amount
\begin{equation}
u\left[\frac{e^{\omega\tau}}{e^{\omega\tau}-1}\left(\frac12+\frac{\omega\tau}{4}\right)-\frac{m}{2M}\right].
\end{equation}
At $\omega\tau=1$, $u=2/(\kappa_0d)=0.170$ and the bracket is 0.96, which predicts 16\%. The numerical excess is 17.0\%. It falls to 8.3\% and 4.1\% for 4 and 8 nm films at the same $\omega\tau$, as $u\propto1/d$ requires.

In the slow limit, taken after $E\to0$, the square bracket in (\ref{side}) has modulus $\omega\tau+u/2$. Therefore
\begin{equation}
\left|\frac{A_1}{A_0}\right|\to\frac{V_1}{2\hbar}\left(\tau+\frac{\hbar}{2V}\right)=\frac{V_1\tau_z}{2\hbar}.
\end{equation}
This is the static response of part (a), with half of the cosine in each sideband. The formula gives 0.0203, as does the numerical solution at $\hbar\omega=0.001$ eV.

\subsection*{(c) Neither a dwell time nor a delay}

The dwell time is the probability in the oxide divided by the incident flux $\hbar k/M=\hbar\kappa s/m$. With (\ref{B}) and $\int_0^\infty e^{-2\kappa x}dx=1/(2\kappa)$,
\begin{equation}
\tau_d=\frac{4s^2}{1+s^2}\,\frac{1}{2\kappa}\,\frac{m}{\hbar\kappa s}
=\frac{\hbar s}{(1+s^2)(V-E)},
\end{equation}
where $\hbar^2\kappa^2=2m(V-E)$ was used. The phase time follows from (\ref{A}) and $ds/dE=sV/[2E(V-E)]$:
\begin{equation}
\tau_\phi=\hbar\frac{d\arg A}{dE}=\frac{\hbar sV}{E(V-E)(1+s^2)} .
\end{equation}
As $E\to0$, $s\propto\sqrt E$, so $\tau_d$ vanishes as $\sqrt E$ while $\tau_\phi$ diverges as $1/\sqrt E$. At 0.1 eV they are 0.026 and 0.82 fs; at 0.001 eV they are 0.0025 and 7.9 fs. The dwell time is short because nearly all incident electrons are reflected after entering a fraction of a decay length with small amplitude. The phase time is long because slow electrons have a rapidly varying phase at the faces. Neither contains $d$ for an opaque barrier. The height response, by contrast, moves only from 1.336 to 1.356 fs between these two energies. The 1.2 fs is thus a response scale, and it should not be quoted as an arrival time.

\subsection*{(d) What the simple barrier leaves out}

\paragraph{Field.} For a smooth barrier the decay exponent is $\int\kappa(x)\,dx$, and its height derivative gives $\tau=\int\sqrt{m/2V(x)}\,dx$ at $E=0$. With an oxide drop $U<V$, $V(x)=V-Ux/d$ and
\begin{align}
\tau_U&=\sqrt{\frac m2}\,\frac{2d}{U}\left(\sqrt V-\sqrt{V-U}\right)\nonumber\\
&=\sqrt{\frac m2}\,\frac{2d}{\sqrt V+\sqrt{V-U}}=\frac{2\tau}{1+\sqrt{1-U/V}} .
\end{align}
For $U=1$ eV, a 1 V drop or 5 MV/cm, this is $2\times1.231/1.826\approx1.35$ fs. The numerical response times of 4 and 2 nm films with the same drop differ by 1.349 fs, in agreement.

\paragraph{Image force.} A charge $q$ in oxide of permittivity $\epsilon$ facing silicon has an image $q'$. Continuity of potential and normal displacement gives $(q+q')/\epsilon=(q-q')/\epsilon_{\rm Si}$, so $q'=-\lambda q$ with $\lambda=(\epsilon_{\rm Si}-\epsilon)/(\epsilon_{\rm Si}+\epsilon)$. Two faces reflect the images repeatedly. After $2n+1$ reflections they lie at distances $2(nd+x)$ and $2[(n+1)d-x]$; after $2n+2$, two lie at $2(n+1)d$. The energy is half the charge times the induced potential:
\begin{align}
W(x)=\frac{e^2}{16\pi\epsilon_0\epsilon}\sum_{n=0}^{\infty}\Big[&\frac{2\lambda^{2n+2}}{(n+1)d}
-\frac{\lambda^{2n+1}}{nd+x}\nonumber\\
&-\frac{\lambda^{2n+1}}{(n+1)d-x}\Big].
\end{align}
The time integral now runs over the region where $V+W>0$. Lowering the barrier lengthens $\tau$; removing its edges shortens it. With $\epsilon_{\rm Si}=11.7$ the lowering wins. The optical permittivity 2.1, suited to ions that do not follow the electron, gives 1.32 fs; the static value 3.9 gives 1.28 fs. These are values of the semiclassical integral only. Close to the faces the barrier changes within a fraction of a decay length, so the integral is unreliable there, and the classical image law is itself doubtful. The shift of the full height response, face terms included, depends on how the singular image potential is cut off at the faces. As the cut-off is shortened far below an atomic distance, the attractive wells at the faces deepen towards a resonance, and the shift can then grow to many times that of the integral and change sign. Such cut-offs have no physical meaning, but they show that the classical image law alone does not fix the full response.

\paragraph{Dispersion.} Let the oxide have a gap $G=9$ eV and two coupled bands, with energy $w$ measured from its conduction edge:
\begin{equation}
w(w+G)=P^2k^2,\qquad P^2=\frac{\hbar^2G}{2m_b}.
\end{equation}
This choice of $P$ gives $w\approx\hbar^2k^2/(2m_b)$ near the edge. For tunnelling $w=-V$ and $k=i\kappa$, so
\begin{equation}
\kappa^2=\frac{2m_bV}{\hbar^2}\left(1-\frac VG\right),\quad
\tau=\hbar d\frac{d\kappa}{dV}=\frac{m_bd}{\hbar\kappa}\left(1-\frac{2V}{G}\right).
\end{equation}
Both oxide bands shift together here. Put $v=V/G=0.35$. If the edge mass is kept at $m_b=m$, then $\kappa$ shrinks by $\sqrt{1-v}$ and the parabolic scale is multiplied by $(1-2v)/\sqrt{1-v}=0.37$, giving 0.46 fs. If $\kappa$ is kept instead, $m_b=m/(1-v)=0.646\,m_e$ and the factor is $(1-2v)/(1-v)=0.46$, giving 0.57 fs. The reason is that $\kappa$ has its maximum at midgap, where its slope is zero; at 3.15 eV below the edge it is already flattening. These values are slopes and describe the slow response. For a 2 nm film they are a poor guide to the crossover of part (b), because $\kappa$ curves strongly over $\hbar/\tau>1$ eV. Solving $[\kappa(V)-\kappa(V-\hbar\omega)]d=1$ with the formula above gives $\hbar\omega=0.99$ eV for the same edge mass and 0.84 eV for the same $\kappa$, that is $1/\omega=0.66$ and 0.78 fs, against 0.51 eV and 1.29 fs for the parabolic band.

\begin{center}
\begin{tabular}{lcc}
\hline
Case (others as in the problem) & $\tau$ (fs) & change\\
\hline
Rectangular, constant mass & 1.23 & --\\
Incident energy 0.1 eV & 1.25 & $+1.6\%$\\
Thickness 2.2 nm & 1.35 & $+10\%$\\
Oxide drop 1 V & 1.35 & $+10\%$\\
Image force, $\epsilon=2.1$, semiclassical & 1.32 & $+7\%$\\
Two bands, same $\kappa$ & 0.57 & $-54\%$\\
Two bands, same edge mass & 0.46 & $-63\%$\\
\hline
\end{tabular}
\end{center}

\subsection*{Reading the result for a real oxide}

A barrier near 3 eV and a mass near 0.4 are rough, typical parameters for describing direct tunnelling through thin SiO$_2$; fitted oxide masses spread over roughly 0.3 to 0.5 and depend on the dispersion assumed in the fit. The silicon mass, gap and permittivities used here are also rough typical values. A working gate oxide carries a field, so the flat barrier is an idealization; the 1 V case shows a shift of about a tenth. The constant mass matters much more. A current measured at a single voltage mainly constrains the decay constant $\kappa$, whereas $\tau$ depends on its slope $d\kappa/dV$, and two dispersions with equal $\kappa$ differ here by a factor of about two. The real oxide valence band is not the mirror image of the conduction band, so the two-band values are estimates of sensitivity, not bounds. A prudent statement is 1.2 fs for the stated model, and of order 1 fs for the film.

At circuit frequencies that uncertainty matters little for the amplitude at the exit face. At 100 GHz, $\omega\tau=7.7\times10^{-4}$, and by (\ref{simple}) the modulus of the upper sideband ratio differs from its slow limit by a fraction of about $\omega\tau/2$, or 0.04\%. At $E\to0$ the faces add a larger correction: the prefactor in (\ref{side}) turns the phase of this sideband by about $b/a_0=\sqrt{m\hbar\omega/(MV)}$, or 0.008 rad. In the lower sideband the silicon wave is evanescent, $b$ is imaginary, and the same 0.008 appears as a reduction of the modulus. Within this model the tunnelling amplitude at the exit face therefore responds to a 100 GHz modulation of the barrier height as in the static case, to within about one per cent. The face correction scales as $M^{-1/2}$, so for a valley with the light silicon mass $0.19\,m_e$ along the tunnelling direction it is about two per cent. This does not carry over to points deeper in the silicon. There the sidebands and the unmodulated wave have different wave numbers, so their relative phases change with distance and the modulation no longer follows the barrier directly. For $E<\hbar\omega=0.41$ meV the lower sideband also dies out. The numerical output lists the main computed values.

\section*{Computed results}
\begin{verbatim}
Oxide width: 2.00 nm; barrier height: 3.15 eV
Oxide mass: 0.42; electrode mass: 0.92 m_e
Decay constant: 5.893 1/nm; kappa*width: 11.79
Speed width/tau: 1.624e+06 m/s
Buttiker-Landauer scale at E->0: 1.231 fs
Same from numerical thickness slope: 1.231 fs
Face term hbar/(2V): 0.104 fs
Full height-response time, numerical: 1.336 fs
Crossover quantum hbar/tau: 0.535 eV
Crossover frequency 1/(2 pi tau): 129.3 THz
omega*tau at 100 GHz: 7.74e-04
E=0.001 eV: transmission 1.349e-13
  dwell 0.0025 fs, phase 7.927 fs, height response 1.336 fs
E=0.100 eV: transmission 1.965e-11
  dwell 0.0260 fs, phase 0.819 fs, height response 1.356 fs
Modulation amplitude V1: 0.020 eV
Upper-sideband amplitude ratio: numerical, opaque, simple
  quantum 0.050 eV: 0.02137, 0.02137, 0.01961
  quantum 0.200 eV: 0.02512, 0.02512, 0.02269
  quantum 0.535 eV: 0.03762, 0.03762, 0.03214
Slow ratio at 0.001 eV: 0.02032; limit 0.02029
Simple-law error at omega*tau=1 for 2, 4, 8 nm: 17.0, 8.3, 4.1 %
Oxide drop: 1.0 V; field: 5.0 MV/cm
Scale with field: 1.349 fs (+9.5 %)
Numerical bulk time with field: 1.349 fs
Silicon relative permittivity: 11.7
Image force, oxide permittivity 2.1: mid-barrier shift -0.181 eV
  scale 1.322 fs (+7.4 %)
Image force, oxide permittivity 3.9: mid-barrier shift -0.075 eV
  scale 1.276 fs (+3.6 %)
Two-band gap: 9.0 eV; height/gap: 0.350
Two-band, edge mass 0.42: 0.458 fs (-62.8 %)
Two-band, same decay, edge mass 0.646: 0.568 fs (-53.8 %)
Thermal energy at 300 K: 0.0259 eV; scale change +0.41 %
Scale change at incident energy 0.1 eV: +1.63 %
Scale change for 0.2 nm extra oxide: +10.0 %
\end{verbatim}
